\section*{How far apart are misfit dislocations between Fe(001) and MgO(001)?}

\section*{Question}

In a magnetic tunnel junction with Fe electrodes and an MgO barrier, the spin contrast relies on symmetry filtering. At zero in-plane wavevector, MgO transmits states with the full fourfold symmetry of the interface, called $\Delta_1$, more readily than states of other symmetry. At the Fermi energy Fe has such a state for majority spin but not for minority spin. The argument needs an interface with a fourfold axis, yet the two crystals have different lattice constants. How large is their mismatch, how far apart are the dislocations that take it up, and where do these break the symmetry?

\section*{Which lengths must be compared}

Take a flat interface with Fe[100] parallel to MgO[110], and let $x$ and $y$ run along the Fe cube axes. I use rounded room-temperature lattice constants, $a=0.287$~nm for bcc Fe and $a_{\rm MgO}=0.421$~nm for rocksalt MgO. Compared cube on cube, the MgO cell is 46.7\% longer than that of Fe, far too much for a small-misfit description.

The 45-degree turn changes the comparison. In an MgO(001) plane the oxygen ions sit at the corners and the centre of a square of side $a_{\rm MgO}$. The shortest oxygen--oxygen vector runs from corner to centre, so the oxygen ions form a smaller square net with period
\begin{equation}
p=\sqrt{\left(\frac{a_{\rm MgO}}2\right)^2+\left(\frac{a_{\rm MgO}}2\right)^2}
=\frac{a_{\rm MgO}}{\sqrt2}=0.2977~\text{nm}.
\end{equation}
Its axes lie along MgO$\langle110\rangle$, hence along Fe$\langle100\rangle$. An Fe(001) layer is a square net of period $a$ along the same axes. The difference $p-a=0.0107$~nm gives two common measures of mismatch:
\begin{equation}
f=\frac{p-a}{a}=3.73\%,\qquad
f_0=\frac{p-a}{p}=3.59\%.
\end{equation}
The first is relative to Fe, the second to MgO. The second is also the compression that MgO would need to fit unstrained Fe.

\section*{From mismatch to spacing}

Suppose first that both crystals keep their bulk constants. Start where an Fe atom lies over an oxygen ion, the contact taken here as preferred. After $n$ periods the Fe atom lags behind its oxygen partner by $n(p-a)$. When the lag reaches one oxygen period, the Fe atom is again over an oxygen ion, the preceding one. Thus
\begin{equation}
n(p-a)=p,\qquad D=na=\frac{ap}{p-a}.
\label{eq:D}
\end{equation}
Dividing by $a$ and by $p$ shows what has happened in between:
\begin{equation}
\frac Da-\frac Dp=\frac{p}{p-a}-\frac{a}{p-a}=1 .
\end{equation}
Each length $D$ holds one more Fe period than oxygen periods. If the atoms relax into good registry over most of this length, the extra Fe period is concentrated in a misfit dislocation with Burgers vector $a\langle100\rangle$, lying in the interface and perpendicular to the line. The same happens along $y$, which makes a square network.

In terms of the two mismatches, $D=p/f=a/f_0$. The unrounded constants give
\begin{equation}
D=7.99~\text{nm}\approx 8~\text{nm}\quad(80~\text{\AA}).
\end{equation}
This is 27.84 Fe periods or 26.84 oxygen periods. Since these are not whole numbers, lines in an unrelaxed row fall 27 or 28 Fe atoms apart, with $D$ as their mean distance. With these rounded constants, 28 Fe periods measure 8.036~nm and 27 oxygen periods 8.038~nm. The counts depend on the rounding: $a=0.2866$~nm and $a_{\rm MgO}=0.4212$~nm give $D=7.6$~nm, with lines 26 or 27 Fe atoms apart.

At fixed $a$, $D$ grows as $1/f_0$ when the mismatch falls, and diverges for matched crystals. In the other direction, the picture of separate lines fails once $D$ is no longer large compared with the width of a dislocation core.

\section*{A second possible network}

The spacing depends on the Burgers vector as well as on the lattice constants. Bcc Fe has a shorter lattice vector, $\tfrac12a\langle111\rangle$, which joins atoms in neighbouring (001) layers. The second Fe layer is displaced in the plane by half a face diagonal relative to the first. Where the first layer is worst placed, over the centres of the oxygen squares, the second would sit over oxygen if it made the contact instead.

Let the first layer fit best at the points $(iD,jD)$, with integer $i$ and $j$. The second then fits best at $((i+\tfrac12)D,(j+\tfrac12)D)$. Assigning each place to the nearer point gives a checkerboard of square domains. Neighbouring domain centres are separated by
\begin{equation}
D'=\sqrt{\left(\frac D2\right)^2+\left(\frac D2\right)^2}
=\frac D{\sqrt2}=5.65~\text{nm}.
\end{equation}
The walls bisect these separations at right angles, so they run along Fe$\langle110\rangle$ and are also $D'$ apart. Crossing a wall changes the contact height by one Fe layer, $a/2$. The change alternates in sign across the checkerboard, so the network causes no net tilt.

A crude energy comparison does not settle which network forms. Let the energy per length of line scale as $b^2$, with the same prefactor for both types. The energy per area then scales as $b^2$ divided by the spacing. For the two networks this gives $a^2/D$ and
\begin{equation}
\frac{\tfrac34a^2}{D/\sqrt2}=1.06\,\frac{a^2}{D}.
\end{equation}
A 6\% difference is too small to trust at this level. Bulk lattice constants therefore give 8~nm or 5.7~nm, according to the Burgers vector. Below I follow the $a\langle100\rangle$ network.

\section*{Where the fourfold symmetry is lost}

Let $\mathbf u=(u_x,u_y)$ be the displacement of an Fe site from the position over oxygen. A square net has fourfold axes through its corners and through the centres of its squares. An Fe site therefore keeps a fourfold surrounding at $\mathbf u=(0,0)$ and at $(p/2,p/2)$, where it lies over Mg. In the middle of a line parallel to $y$, away from crossings, $\mathbf u=(p/2,0)$. The site then lies between two oxygen ions, and a quarter turn no longer maps the surroundings onto themselves.

The consequence for filtering can be seen in a model that keeps the lowest harmonic of the oxygen net:
\begin{equation}
V=V_0\{\cos[g(x+u_x)]+\cos[g(y+u_y)]\},\qquad g=\frac{2\pi}{p}.
\end{equation}
Represent the in-plane shapes of three Fe orbitals by normalised Gaussians of width $w$:
\begin{equation}
s=\frac{e^{-(x^2+y^2)/2w^2}}{\sqrt\pi\,w},\qquad
p_x=\frac{\sqrt2\,x}{w}s,\qquad
d=\frac{x^2-y^2}{w^2}s .
\end{equation}
Here $s$ stands for $\Delta_1$. The orbital $d$ changes sign under a quarter turn and belongs to $\Delta_2$, while $p_x$ belongs to the $\Delta_5$ pair. With fourfold symmetry, $V$ cannot couple $s$ to either.

Write $\langle\cdots\rangle$ for an average with weight $s^2$, for which $x$ and $y$ are independent and $\langle x^2\rangle=w^2/2$. The Gaussian integral and its derivatives with respect to $g$ give
\begin{align}
\langle\cos gx\rangle&=q=e^{-g^2w^2/4},\\
\langle x\sin gx\rangle&=-\frac{dq}{dg}=\frac{gw^2}{2}q,\\
\langle x^2\cos gx\rangle&=-\frac{d^2q}{dg^2}
=\left(\frac{w^2}{2}-\frac{g^2w^4}{4}\right)q .
\end{align}
For $p_x$, the $y$ term of $V$ drops out because $\langle x\rangle=0$. Expanding $\cos(gx+gu_x)$, only the product of two sines is even in $x$ after multiplication by $x$:
\begin{equation}
\langle s|V|p_x\rangle=-\frac{\sqrt2V_0}{w}\sin(gu_x)\langle x\sin gx\rangle
=-V_0\frac{gw}{\sqrt2}\,q\sin(gu_x).
\end{equation}
For $d$, the sine parts vanish instead. The $x$ term of $V$ contributes
\begin{equation}
\frac{V_0}{w^2}\cos(gu_x)
\left[\langle x^2\cos gx\rangle-\langle y^2\rangle\langle\cos gx\rangle\right]
=-V_0\frac{g^2w^2}{4}q\cos(gu_x).
\end{equation}
The $y$ term has the opposite sign because $d$ is odd under exchange of $x$ and $y$. Hence
\begin{equation}
\langle s|V|d\rangle=-V_0\frac{g^2w^2}{4}\,q
\left[\cos(gu_x)-\cos(gu_y)\right].
\end{equation}

With the round model value $w=0.08$~nm, $gw=1.689$. The magnitudes, in units of $V_0$, are:
\begin{center}
\begin{tabular}{lcc}
Registry $\mathbf u$ & $s$--$p_x$ & $s$--$d$\\
over O, $(0,0)$ & 0 & 0\\
flank of line, $(p/4,0)$ & 0.585 & 0.349\\
centre of line, $(p/2,0)$ & 0 & 0.699\\
crossing, $(p/2,p/2)$ & 0 & 0
\end{tabular}
\end{center}
The $s$--$d$ coupling is largest on the line, where the bracket has its greatest magnitude, 2. On the flank the $p_x$ coupling is larger for the chosen orbital width. At a crossing both vanish, so the symmetry is broken along the lines but returns at the crossing points. Atoms around such a point still have lower symmetry.

These are local couplings, and their signs matter for an extended electron state. An ideal square network has fourfold axes of its own. The $s$--$d$ coupling has opposite signs on the two sets of lines, and the $p_x$ coupling has opposite signs on the two flanks of a line, so both average to zero over the network. A minority $d$ state at zero in-plane wavevector therefore does not mix with the $s$ state at the same wavevector.

What remains varies across the interface with period $D$. It can scatter the $d$ state into $s$-like states at other in-plane wavevectors, such as $2\pi/D\approx0.8~\text{nm}^{-1}$. This is small compared with the Fe zone-boundary value $\pi/a\approx11~\text{nm}^{-1}$, so the new state lies near the zone centre, where $s$-like states decay slowly in MgO. How much faster it decays than at zero wavevector depends on the decay constant of the barrier. The $p_x$ coupling can scatter $\Delta_5$ states in the same way. Through both couplings the network can weaken the filtering. An irregular network need not have the exact cancellation.

The model illustrates the local mixing but does not list every allowed term: higher harmonics of the oxygen net also couple $s$ to an $xy$ orbital at a general registry. Nor does it give the leakage current, which also depends on $V_0$, the band energies and the barrier.

\section*{How much of a junction is affected}

Assign each line a core of width $c$, within which the registry is poor. In one cell of the network the strip not covered by lines parallel to $y$ has width $D-c$, and likewise for the other direction. The undisturbed area is $(D-c)^2$, so the fraction within cores is
\begin{equation}
A=1-\left(1-\frac cD\right)^2=\frac{2c}{D}-\frac{c^2}{D^2}.
\end{equation}
For $c\ll D$ this is close to $2c/D$, proportional to the mismatch at fixed $c$. The rough value $c=1$~nm gives $A=23\%$. A junction 40~nm wide is crossed by $40/7.99=5.0$ lines in each direction. Such a device samples many well-matched patches and several lines; it is not small enough to avoid the network by its size alone.

The 23\% is an area, not a fractional loss of magnetoresistance. It also rests on the assumed core width: $c=2$~nm would give 44\%. Without relaxation into cores, the registry would drift steadily and fourfold sites would be isolated points.

\section*{Why the spacing is sensitive}

The spacing comes from a small difference of two similar lengths. Write $1/D=1/a-1/p$ and differentiate:
\begin{equation}
-\frac{dD}{D^2}=-\frac{da}{a^2}+\frac{dp}{p^2}
\quad\Rightarrow\quad
\frac{dD}{D}=\frac Da\frac{da}{a}-\frac Dp\frac{dp}{p}.
\label{eq:sens}
\end{equation}
The factors are 27.84 and 26.84: a change of 0.1\% in one lattice constant, with the other held fixed, moves $D$ by nearly 3\%. Rounding each constant to the nearest 0.001~nm leaves an uncertainty of 0.0005~nm in each. Evaluating Eq.~(\ref{eq:D}) at the extremes gives 7.40 to 8.69~nm, so the decimals of 7.99~nm have no material meaning.

Heating matters less because both crystals expand. With rough expansion coefficients of 12~ppm/K for Fe and 11~ppm/K for MgO, heating by 300~K stretches them by 0.36\% and 0.33\%. Equation~(\ref{eq:sens}) then gives
\begin{equation}
\frac{\Delta D}{D}\approx27.84(0.0036)-26.84(0.0033)=1.2\%.
\end{equation}

An error of 1~ppm/K in either coefficient would shift this result by about 0.8 percentage points, and errors in both can add. The estimate therefore limits the change to a few per cent but does not fix its sign.

\section*{A thin barrier keeps part of the strain}

The assumption of bulk constants needs a check for a barrier a few nanometres thick. Consider MgO of thickness $h$ on thick, unstrained Fe, and let the MgO remain compressed by $e$ in both in-plane directions. Treat both materials as isotropic, with equal shear modulus $G$ and Poisson ratio $\nu$. The free surface carries no normal stress, so the in-plane stress has magnitude $2G(1+\nu)e/(1-\nu)$. Two directions each store half of stress times strain, which gives an energy per area
\begin{equation}
E_{\rm layer}=2G\frac{1+\nu}{1-\nu}\,h e^2.
\end{equation}

The compressed oxygen period is $p(1-e)$. Using $a=p(1-f_0)$, the number of lines per length in each direction is
\begin{equation}
\frac1a-\frac1{p(1-e)}
=\frac1a\left(1-\frac{1-f_0}{1-e}\right)
=\frac{f_0-e}{a(1-e)}\approx\frac{f_0-e}{a}.
\end{equation}
For an edge dislocation with $b=a$ I take the line energy
\begin{equation}
\Lambda=\frac{Ga^2}{4\pi(1-\nu)}\left[\ln\frac ha+1\right].
\end{equation}
The logarithm comes from the elastic field between the core and the distance $h$; the added 1 is a rough core energy. If each line is treated as isolated, two sets of lines cost $2\Lambda(f_0-e)/a$ per area. Setting the derivative of the total energy to zero gives
\begin{equation}
4G\frac{1+\nu}{1-\nu}he-\frac{2\Lambda}{a}=0
\quad\Rightarrow\quad
e=\frac{a[\ln(h/a)+1]}{8\pi(1+\nu)h}.
\end{equation}
The shear modulus cancels. Apart from the logarithm, the kept strain falls as $1/h$.

For $h=2$~nm and the rough value $\nu=0.2$,
\begin{equation}
e=\frac{0.287\,[\ln(2/0.287)+1]}{8\pi(1.2)(2)}=1.40\%.
\end{equation}
Replacing $p$ by $p(1-e)$ in Eq.~(\ref{eq:D}) raises the spacing to 12.9~nm, 62\% above the bulk estimate. At 5~nm the kept strain is 0.73\% and the spacing 10.0~nm; at 20~nm they are 0.25\% and 8.6~nm.

These values are too large, because the lines are not isolated. Their elastic fields overlap and partly cancel, so a further line costs less than $\Lambda$ and more lines form. One can instead sum the elastic energy of the whole periodic array below the free surface, with the same moduli and with the core energy chosen so that widely separated lines cost $\Lambda$ each. This gives a kept strain of about 0.2\% and a spacing of about 8.4~nm at $h=2$~nm. The core energy is a guess, and it matters: replacing the added 1 by 0 or 2 changes this spacing to about 7.3 or 9.8~nm. The lower value lies below the bulk spacing: with so cheap a core the model forms more lines than the misfit requires and stretches the MgO by about 0.3\%, so within this range even the sign of the kept strain is not fixed. At $h=5$~nm the array has a spacing of about 8.1~nm, and at 20~nm it is within 1\% of the bulk result, which is the thick-layer limit.

The isolated-line formula still shows when the first, widely separated lines lower the energy. It reaches its largest strain at $h=a$, where $e=1/[8\pi(1+\nu)]=3.3\%$. This is just below $f_0$, so with the added 1 and $\nu=0.2$ the model does not predict a fully matched layer. The result hinges on the core energy: with 2 in place of 1, a matched layer is stable up to about 0.85~nm. Continuum elasticity is also unreliable at a few lattice constants, so the model cannot decide that case.

\section*{Reading the estimate for a real junction}

Consider a junction 40~nm wide with a barrier 2~nm thick. The elastic model with overlapping line fields gives a spacing between about 7 and 10~nm, a range set by the poorly known core energy. With the same 1~nm core width, about a fifth to a quarter of the area then lies within cores, and roughly four to six lines on average cross a 40~nm device in each direction.

A real junction also has a second electrode, which constrains the barrier from above, and its materials have unequal, direction-dependent stiffness. Dislocations may fail to form even where they would lower the energy, leaving more strain and a wider spacing. If the electrodes are Co--Fe alloys instead of Fe, $a$ differs, and Eq.~(\ref{eq:sens}) shows how strongly a small change in $a$ matters. Grain boundaries and interface steps can break the symmetry too. The supported estimate is thus a mismatch just below 4\% and, where dislocations can form freely, a spacing of order 10~nm, with about 7.6 to 8~nm for fully relaxed crystals and $a\langle100\rangle$ dislocations.

Numerical values quoted here were computed with a short program.
